# Why endothermic chemical transport carries a solid from hot to cold: a numerical check

```python
# RESULT UNDER TEST: in a closed tube with one volatilisation reaction
#   A(s) + b B(g) = sum_j nu_j C_j(g)
# solid A moves from hot to cold if the reaction heat dH > 0, and from cold
# to hot if dH < 0, because the equilibrium conversion follows K(T).
# Symbols: K equilibrium constant (standard pressure 1 bar), lam converted
# fraction of the agent, s sum of product coefficients, N = b + (s-b)*lam,
# x mole fractions, j = J*L/(c*D) scaled flux of A, positive towards cold.
# Example gas order: ZnI2, S2, I2, for ZnS(s) + I2 = ZnI2 + 1/2 S2.
# Thermochemical and transport inputs are rough, rounded typical values.
import numpy as np
from scipy.constants import R, g as gravity
from scipy.integrate import simpson
from scipy.optimize import brentq, minimize, minimize_scalar, root

T_HOT, T_COLD, P_BAR = 1200.0, 1100.0, 1.0
T_MEAN = 0.5 * (T_HOT + T_COLD)
DH, DS = 140e3, 125.0              # J/mol, J/(mol K), volatilisation
DH_DISS, DS_DISS = 155e3, 108.0    # J/mol, J/(mol K), I2 = 2 I
LENGTH, RADIUS = 0.10, 0.0075      # m
DIFF = 0.4e-4                      # m2/s at T_MEAN and 1 bar
VISCOSITY = 5e-5                   # Pa s
SOLID_DENSITY = 4100.0             # kg/m3
SORET = 0.5                        # thermal diffusion factor scale
M_ZN, M_S, M_I = 0.06538, 0.03206, 0.12690   # kg/mol
MASS = np.array([M_ZN + 2 * M_I, 2 * M_S, 2 * M_I])
NU = np.array([1.0, 0.5, -1.0])
STEPS = 40
ZETA = np.linspace(0, 1, STEPS + 1)


def temperature(zeta):
    return T_HOT - (T_HOT - T_COLD) * zeta


def cd_factor(zeta):
    # c*D relative to its value at T_MEAN, for D proportional to T^1.75 / P
    return (temperature(zeta) / T_MEAN) ** 0.75


def ln_k(T, heat, entropy):
    return entropy / R - heat / (R * T)


def conversion(lnk, P, b, products):
    products = np.array(products, float)
    s = products.sum()

    def mismatch(lam):
        N = b + (s - b) * lam
        return (np.sum(products * np.log(P * products * lam / N))
                - b * np.log(P * b * (1 - lam) / N) - lnk)
    return brentq(mismatch, 1e-12, 1 - 1e-12, xtol=1e-14)


def conversion_gibbs(lnk, P, b, products):
    def gibbs(extent):
        n = np.array([b * (1 - extent)] + [v * extent for v in products])
        return -extent * lnk + np.sum(n * np.log(P * n / n.sum()))
    return minimize_scalar(gibbs, bounds=(1e-9, 1 - 1e-9), method="bounded",
                           options={"xatol": 1e-11}).x


# Equilibrium conversion: mass action against Gibbs minimum, and its slope
for b, products in [(1, [1, 0.5]), (1, [1]), (2, [1]), (1, [2]), (3, [1, 1])]:
    for heat in (140e3, -90e3):
        entropy, T, P = heat / 1000.0, 1100.0, 0.7
        lam = conversion(ln_k(T, heat, entropy), P, b, products)
        assert abs(lam - conversion_gibbs(ln_k(T, heat, entropy), P, b,
                                          products)) < 1e-6
        up, down = [conversion(ln_k(T + d, heat, entropy), P, b, products)
                    for d in (0.5, -0.5)]
        s = sum(products)
        slope = lam * (1 - lam) * (b + (s - b) * lam) / (s * b)
        slope *= heat / (R * T**2)
        assert abs((up - down) / slope - 1) < 1e-3


def gas_profile(x_hot, j, diff_ratio, soret):
    inverse = 1 / diff_ratio

    def slope(zeta, x):
        diffusion = j * (x * (inverse @ NU) - NU * (inverse @ x))
        dlnT = -(T_HOT - T_COLD) / temperature(zeta)
        return diffusion / cd_factor(zeta) - x * (soret @ x) * dlnT
    h, rows = 1 / STEPS, [x_hot]
    for zeta in ZETA[:-1]:
        x = rows[-1]
        k1 = slope(zeta, x)
        k2 = slope(zeta + h / 2, x + h * k1 / 2)
        k3 = slope(zeta + h / 2, x + h * k2 / 2)
        k4 = slope(zeta + h, x + h * k3)
        rows.append(x + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6)
    return np.array(rows)


EQUAL, NO_SORET = np.ones((3, 3)), np.zeros((3, 3))


def steady_tube(heat, entropy, diff_ratio=EQUAL, soret=NO_SORET,
                k_hot=np.inf, k_cold=np.inf):
    # Unknown: hot-end composition and flux. Conditions: surface law at both
    # ends, and equal total amounts of Zn and S in the gas of the closed tube.
    def unpack(v):
        x = np.exp(np.array([v[0], v[1], 0.0]))
        return gas_profile(x / x.sum(), v[2], diff_ratio, soret)

    def residual(v):
        x = unpack(v)
        lnq = np.log(np.maximum(x[[0, -1]], 1e-12) * P_BAR) @ NU
        hot = (lnq[0] - ln_k(T_HOT, heat, entropy)
               - np.log(max(1 - v[2] / k_hot, 1e-9)))
        cold = (lnq[1] - ln_k(T_COLD, heat, entropy)
                - np.log(max(1 + v[2] / k_cold, 1e-9)))
        excess = simpson((x[:, 0] - 2 * x[:, 1]) * T_MEAN
                         / temperature(ZETA), x=ZETA)
        return [hot, cold, excess]
    sol = root(residual, [0.5, 0.2, 0.0], tol=1e-11)
    assert np.max(np.abs(residual(sol.x))) < 1e-7, sol.message
    x = unpack(sol.x)
    assert x.min() > 0
    return sol.x[2], x


def resistance(x, diff_ratio):
    total = np.zeros(len(x))
    for i in range(3):
        for k in range(i):
            total += (x[:, i] * x[:, k] / diff_ratio[i, k]
                      * (NU[i] / x[:, i] - NU[k] / x[:, k]) ** 2)
    return simpson(total / cd_factor(ZETA), x=ZETA)


# Equal diffusivities: solved species equations against the closed form
lnk_hot, lnk_cold = ln_k(T_HOT, DH, DS), ln_k(T_COLD, DH, DS)
lam_hot = conversion(lnk_hot, P_BAR, 1, [1, 0.5])
lam_cold = conversion(lnk_cold, P_BAR, 1, [1, 0.5])
path = simpson(1 / cd_factor(ZETA), x=ZETA)
j_formula = 2 * np.log((1 + lam_hot / 2) / (1 + lam_cold / 2)) / path
j_ref, x_ref = steady_tube(DH, DS)
assert abs(j_ref / j_formula - 1) < 1e-5
assert np.max(np.abs(x_ref[:, 0] - 2 * x_ref[:, 1])) < 1e-6

# Unequal diffusivities, in units of the I2-ZnI2 value
diff_mass = np.sqrt(1 / MASS[:, None] + 1 / MASS[None, :])
diff_mass /= diff_mass[0, 2]
j_unequal, x_unequal = steady_tube(DH, DS, diff_mass)
drop = lnk_hot - lnk_cold
resist_unequal = resistance(x_unequal, diff_mass)
assert abs(j_unequal * resist_unequal / drop - 1) < 1e-4

# Mirrored exothermic reaction with the same K at T_MEAN
DS_EXO = DS - 2 * DH / T_MEAN
j_exo, x_exo = steady_tube(-DH, DS_EXO, diff_mass)
assert abs(j_exo * resistance(x_exo, diff_mass) / -drop - 1) < 1e-4
# Surface speeds: one face 100 times faster than the other
j_slow_hot, _ = steady_tube(DH, DS, k_hot=0.5, k_cold=50.0)
j_exo_fast_hot, _ = steady_tube(-DH, DS_EXO, k_hot=50.0, k_cold=0.5)
assert 0 < j_slow_hot < j_ref
assert j_exo < 0 and j_exo_fast_hot < 0

# Thermal diffusion, heavier species driven towards cold
soret = SORET * (MASS[:, None] - MASS) / (MASS[:, None] + MASS)
j_soret, _ = steady_tube(DH, DS, soret=soret)
assert j_soret > 0


# Dissociating agent: total solubility with iodine atoms in the gas.
# Direct sublimation of ZnS is left out; in the real material it matters at
# the low test pressure and can remove the reversal.
def solubility(T, P, atoms=True):
    K = np.exp(ln_k(T, DH, DS))
    Kd = np.exp(ln_k(T, DH_DISS, DS_DISS)) if atoms else 0.0

    def p_zni2(p):
        return (np.sqrt(2) * K * p) ** (2 / 3)
    p = brentq(lambda q: q + 1.5 * p_zni2(q) + np.sqrt(Kd * q) - P,
               1e-18 * P, P, xtol=1e-20)
    p_atom = np.sqrt(Kd * p)
    units = p_zni2(p) + p + p_atom / 2
    return p_zni2(p) / units, units / P, p_atom


def solubility_gibbs(T, P):
    lnk, lnkd = ln_k(T, DH, DS), ln_k(T, DH_DISS, DS_DISS)

    def extents(v):
        a, c = 1 / (1 + np.exp(-np.clip(v, -30, 30)))
        return a, (1 - a) * c

    def gibbs(v):
        a, d = extents(v)
        n = np.maximum([1 - a - d, a, a / 2, 2 * d], 1e-30)
        return -a * lnk - d * lnkd + np.sum(n * np.log(P * n / n.sum()))
    sol = minimize(gibbs, [0.0, 0.0], method="Nelder-Mead",
                   options={"xatol": 1e-8, "fatol": 1e-14, "maxiter": 2000})
    return extents(sol.x)[0]


P_LOW = 1e-4
for T in (T_HOT, T_COLD):
    for P in (P_BAR, P_LOW):
        assert abs(solubility(T, P)[0] - solubility_gibbs(T, P)) < 1e-5


def transport_estimate(P, atoms):
    hot, cold = solubility(T_HOT, P, atoms), solubility(T_COLD, P, atoms)
    return 0.5 * (hot[1] + cold[1]) * (hot[0] - cold[0]) / path


assert abs(transport_estimate(P_BAR, False) / j_ref - 1) < 0.02
assert transport_estimate(P_BAR, True) > 0
assert transport_estimate(P_LOW, False) > 0 > transport_estimate(P_LOW, True)
p_reverse = np.exp(brentq(lambda q: transport_estimate(np.exp(q), True),
                          np.log(P_LOW), np.log(P_BAR)))

# Convection: solve flow and mixing in the cross-section (unit radius)
n = 400
r = np.arange(1, n + 1) / n
matrix = (np.diag(-2.0 * n**2 - 1 / r**2)
          + np.diag(n**2 + n / (2 * r[:-1]), 1)
          + np.diag(n**2 - n / (2 * r[1:]), -1))
flow_matrix, mix_matrix = matrix.copy(), matrix.copy()
flow_matrix[-1] = 0
flow_matrix[-1, -1] = 1
mix_matrix[-1, -2] = 2.0 * n**2
source = r.copy()
source[-1] = 0
flow = np.linalg.solve(flow_matrix, source)
mixing = np.linalg.solve(mix_matrix, flow)
coefficient = -np.sum(flow * mixing * r) / n
assert abs(coefficient / (7 / 46080) - 1) < 1e-3

# Engineering numbers
pressure = P_BAR * 1e5
flux = j_ref * pressure * DIFF / (R * T_MEAN * LENGTH)
area = np.pi * RADIUS**2
m_solid = M_ZN + M_S
rate = flux * area * m_solid * 86400 * 1e6
growth = flux * m_solid / SOLID_DENSITY * 3600 * 1e6
charge = simpson(pressure / (R * temperature(ZETA))
                 * (x_ref[:, 0] + x_ref[:, 2]), x=ZETA) * MASS[2]
density = pressure * (x_ref @ MASS) / (R * temperature(ZETA))
gradient = abs(np.log(density[-1] / density[0])) / LENGTH
kinematic = VISCOSITY / density.mean()
drive = gravity * gradient * RADIUS**4 / (kinematic * DIFF)
convection = 7 / 46080 * drive**2
stefan_speed = NU.sum() * flux * R * T_MEAN / pressure
pressure_drop = 8 * VISCOSITY * stefan_speed * LENGTH / RADIUS**2
atom_hot, atom_cold = solubility(T_HOT, P_BAR), solubility(T_COLD, P_BAR)
atom_change = (transport_estimate(P_BAR, True)
               / transport_estimate(P_BAR, False) - 1)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Hot temperature", T_HOT, "K")
show("Cold temperature", T_COLD, "K")
show("Total pressure", P_BAR, "bar")
show("Volatilisation heat (rough)", DH / 1e3, "kJ/mol")
show("Volatilisation entropy (rough)", DS, "J/(mol K)")
show("Tube length", LENGTH * 100, "cm")
show("Tube inner diameter", 2 * RADIUS * 1e3, "mm")
show("Diffusivity at mean temperature (rough)", DIFF * 1e4, "cm2/s")
show("Gas viscosity (rough)", VISCOSITY, "Pa s")
show("ZnS density (rough)", SOLID_DENSITY / 1e3, "g/cm3")
show("K hot", np.exp(lnk_hot))
show("K cold", np.exp(lnk_cold))
show("ln K hot minus ln K cold", drop)
show("Converted fraction hot", lam_hot)
show("Converted fraction cold", lam_cold)
for name, k in (("ZnI2", 0), ("S2", 1), ("I2", 2)):
    print(f"Mole fraction {name}, hot / cold: "
          f"{x_ref[0, k]:.4f} / {x_ref[-1, k]:.4f}")
show("Path factor from c*D(T)", path, digits=6)
show("Scaled flux, closed form", j_formula, digits=6)
show("Scaled flux, solved species equations", j_ref, digits=6)
show("Flux of ZnS", flux, "mol/(m2 s)")
show("Transport rate", rate, "mg/day", 3)
show("Growth over full cross-section", growth, "um/h", 3)
show("Iodine charge", charge, "mg/cm3", 3)
show("Unequal D: scaled flux", j_unequal)
show("Unequal D: scaled resistance", resist_unequal)
show("Unequal D: flux times resistance", j_unequal * resist_unequal)
show("Unequal D, slowest pair as reference: rate change", 100 * (j_unequal / j_ref - 1), "%", 3)
show("Exothermic mirror, unequal D: scaled flux", j_exo)
show("Endothermic, hot face 100x slower: scaled flux", j_slow_hot)
show("Exothermic, hot face 100x faster: scaled flux", j_exo_fast_hot)
show("Thermal diffusion factor scale (rough)", SORET)
show("Thermal diffusion: rate change", 100 * (j_soret / j_ref - 1), "%", 3)
show("Thermal diffusion heat scale", SORET * R * T_MEAN / 1e3, "kJ/mol", 2)
show("Convection driving number", drive, digits=3)
show("Convection: added diffusivity (long-tube limit)", 100 * convection, "%", 2)
show("Viscous pressure drop", pressure_drop, "Pa", 2)
show("I2 dissociation heat (rough)", DH_DISS / 1e3, "kJ/mol")
show("I2 dissociation entropy (rough)", DS_DISS, "J/(mol K)")
show("Volatilisation heat with I atoms", (DH - DH_DISS) / 1e3, "kJ/mol")
show("I atom pressure hot", atom_hot[2], "bar", 3)
show("I atom pressure cold", atom_cold[2], "bar", 3)
show("Solubility with atoms, hot", atom_hot[0])
show("Solubility with atoms, cold", atom_cold[0])
show("Dissociation: estimated rate change", 100 * atom_change, "%", 3)
show("Low test pressure", P_LOW, "bar")
show("Solubility at low pressure, hot", solubility(T_HOT, P_LOW)[0])
show("Solubility at low pressure, cold", solubility(T_COLD, P_LOW)[0])
show("Reversal pressure (model without ZnS sublimation)", p_reverse * 1e3, "mbar", 2)
print("success")
```

Output:

```
Hot temperature: 1200 K
Cold temperature: 1100 K
Total pressure: 1 bar
Volatilisation heat (rough): 140 kJ/mol
Volatilisation entropy (rough): 125 J/(mol K)
Tube length: 10 cm
Tube inner diameter: 15 mm
Diffusivity at mean temperature (rough): 0.4 cm2/s
Gas viscosity (rough): 5e-05 Pa s
ZnS density (rough): 4.1 g/cm3
K hot: 2.724
K cold: 0.7608
ln K hot minus ln K cold: 1.276
Converted fraction hot: 0.834
Converted fraction cold: 0.6113
Mole fraction ZnI2, hot / cold: 0.5885 / 0.4682
Mole fraction S2, hot / cold: 0.2943 / 0.2341
Mole fraction I2, hot / cold: 0.1172 / 0.2977
Path factor from c*D(T): 1.00041
Scaled flux, closed form: 0.163599
Scaled flux, solved species equations: 0.163599
Flux of ZnS: 0.0006844 mol/(m2 s)
Transport rate: 1.02e+03 mg/day
Growth over full cross-section: 58.6 um/h
Iodine charge: 1.95 mg/cm3
Unequal D: scaled flux: 0.1886
Unequal D: scaled resistance: 6.765
Unequal D: flux times resistance: 1.276
Unequal D, slowest pair as reference: rate change: 15.3 %
Exothermic mirror, unequal D: scaled flux: -0.1843
Endothermic, hot face 100x slower: scaled flux: 0.1321
Exothermic, hot face 100x faster: scaled flux: -0.13
Thermal diffusion factor scale (rough): 0.5
Thermal diffusion: rate change: -0.476 %
Thermal diffusion heat scale: 4.8 kJ/mol
Convection driving number: 39.4
Convection: added diffusivity (long-tube limit): 24 %
Viscous pressure drop: 2.3e-05 Pa
I2 dissociation heat (rough): 155 kJ/mol
I2 dissociation entropy (rough): 108 J/(mol K)
Volatilisation heat with I atoms: -15 kJ/mol
I atom pressure hot: 0.0897 bar
I atom pressure cold: 0.0718 bar
Solubility with atoms, hot: 0.7851
Solubility with atoms, cold: 0.5891
Dissociation: estimated rate change: -14.4 %
Low test pressure: 0.0001 bar
Solubility at low pressure, hot: 0.5068
Solubility at low pressure, cold: 0.5255
Reversal pressure (model without ZnS sublimation): 3.2 mbar
success
```
